# When High-Permittivity Oxides Stop Improving Voltage-Controlled Magnetic Anisotropy

Take a magnetic metal film, an oxide of relative permittivity $\kappa$ and thickness $t$, and a metal gate. Let both metals screen perfectly, so that a voltage $V$ falls entirely across the oxide. The oxide field is $F=V/t$, and the screening charge per area on the magnet is

$$\sigma=\frac{\kappa F}{4\pi}=\frac{\kappa V}{4\pi t}.$$

The algebra is in atomic units; in SI units $4\pi\sigma$ is replaced by $\sigma/\varepsilon_0$. I count $\sigma$ positive when electrons accumulate in the magnet, which happens at positive gate voltage.

Double $\kappa$ at fixed $V$ and $t$, and the charge doubles. The field is unchanged: the extra electrons are those needed to balance the larger polarization charge of the oxide. Now double $t$ as well, and the gain is gone. Alternatively, keep $t$ but let the new oxide break down at half the field. The largest charge, $\kappa F_b/4\pi$ with $F_b$ the breakdown field, is then the same as before.

Thickness and breakdown thus remove the benefit in different ways. One acts at a given voltage, the other on the ceiling. To see which matters in a device, we need to know why charge changes the anisotropy, and what imperfect screening does to the charge.

## Why the anisotropy follows the charge

Let $A_\theta(N)$ be the electronic free energy per surface atom with $N$ electrons and magnetization direction $\theta$. Define

$$K(N)=A_x(N)-A_z(N),$$

where $x$ lies in the plane and $z$ is perpendicular to it. Positive $K$ favours perpendicular magnetization. Since $dA_\theta/dN=\mu_\theta$, the chemical potential,

$$\frac{dK}{dN}=\mu_x-\mu_z .$$

Spin-orbit coupling makes the levels depend on the magnetization direction, so the last electron costs a different energy in the two directions. Adding $q$ electrons per atom changes $K$ by $(\mu_x-\mu_z)q$ to first order. With surface area $a^2$ per atom, $\sigma=q/a^2$, and the anisotropy per area changes by

$$\Delta K_s=\eta\,\sigma,\qquad \eta=\mu_x-\mu_z .$$

A square-lattice layer of d orbitals shows the size of this effect. Its nearest-neighbour two-centre hoppings ($dd\sigma$, $dd\pi$, $dd\delta$) are $-0.6$, $0.3$ and $-0.05$ eV, its on-site levels are 0, 0.1, 0.1, 0 and $-0.2$ eV for $xy$, $yz$, $zx$, $x^2-y^2$ and $3z^2-r^2$, its exchange splitting is 2.0 eV, its spin-orbit parameter 0.06 eV and its thermal broadening 0.05 eV. For 6, 7 and 8 electrons per atom, $\mu_x-\mu_z$ is 0.94, $-3.60$ and 3.23 meV. The slope of $K$, found by adding and removing 0.001 electron, agrees with each value to within 0.001 meV. The sign depends on the band filling. Where the linear law holds, a larger charge therefore means a larger change, but not necessarily a stronger perpendicular anisotropy.

For an addition of 0.0455 electron per atom, the actual change in $K$ differs from the linear estimate by about $-6\%$, $+0.5\%$ and $-9\%$ of that estimate at the three fillings. The linear law is therefore a fair approximation for this charge at these fillings. At twice the charge, which the SrTiO3 example below reaches at breakdown, the relative error would roughly double if the next-order term dominates it, which extrapolates to about 17% at 8 electrons, and it can be larger at other fillings, especially where the slope is small. The slope itself can depend on the broadening: at 6 electrons it falls to about 0.09 meV when the broadening is reduced to 0.026 eV. The layer has a fixed exchange splitting and is not a calculation of a particular alloy. It also adds the charge by filling rigid bands. A field at a real interface can shift the d orbitals relative to one another as well. In this layer, raising the $3z^2-r^2$ level by 10 meV at fixed $N$ changes $K$ by 0.038, 0.032 and $-0.026$ meV at the three fillings, against 0.043, $-0.164$ and 0.147 meV from the linear charge term. Band filling is therefore one channel among several, and the $\eta$ of a real interface need not equal the rigid-band $\mu_x-\mu_z$.

There is one loose end. A device fixes the voltage, not the charge, and the charge can change slightly as the magnetization turns. Let $S$ be the inverse capacitance per atom and $\mu_0$ the reference chemical potential. At fixed $V$ the relevant energy is

$$G_\theta=\min_q f_\theta(q),\qquad f_\theta(q)=A_\theta(N_0+q)+\tfrac12Sq^2-(\mu_0+V)q .$$

Let the minima lie at $q_x$ and $q_z$. The last two terms of $f_\theta$ do not depend on direction, so $f_x(q)-f_z(q)=K(N_0+q)$. Because $G_x\le f_x(q_z)$ and $G_z\le f_z(q_x)$,

$$K(N_0+q_x)\le G_x-G_z\le K(N_0+q_z).$$

The minimum conditions are $\mu_\theta(N_0+q_\theta)+Sq_\theta=\mu_0+V$. Subtracting them and expanding to first order gives

$$q_z-q_x\simeq\frac{\mu_x-\mu_z}{S+d\mu/dN}.$$

Multiplying by the slope of $K$ shows that the two bounds differ by about $(\mu_x-\mu_z)^2/(S+d\mu/dN)$, which is second order in the small anisotropy. In the d-band layer with 7 electrons and 1 V applied, the anisotropy is $-0.79916$ meV at fixed voltage and $-0.79902$ meV at fixed charge $q_z$ on a $60\times60$ k-mesh; a finer mesh shifts these values by 0.00001 to 0.00002 meV. The distinction can be dropped here.

To compare oxides, I now assume that $\eta$ is the same for all of them. This is a strong assumption: it requires the same bonding at the magnetic interface.

## The charge with real metals

Inside a metal, let $u$ be the electrostatic potential measured from its bulk value. In linear Thomas–Fermi screening the electron density changes by $gu$, with $g$ the density of states at the Fermi level per volume. Poisson's equation becomes

$$u''=4\pi g\,u=\frac{u}{\lambda^2},\qquad \lambda=\frac{1}{\sqrt{4\pi g}} .$$

The solution decays into the metal as $u_0e^{-|z|/\lambda}$, so the field at the surface has magnitude $|u_0|/\lambda$. Gauss's law sets that field to $4\pi\sigma$, and each metal takes a voltage $4\pi\sigma\lambda$. Writing $\ell$ for the sum of the two screening lengths, and using $F=4\pi\sigma/\kappa$ in the oxide,

$$V=Ft+4\pi\sigma\ell=4\pi\sigma\left(\frac{t}{\kappa}+\ell\right).$$

Here $V$ is measured from flat band, the voltage at which the oxide field vanishes. The charge is

$$4\pi\sigma=\frac{V}{t/\kappa+\ell}.$$

As $\kappa\to\infty$ at fixed thickness, this tends to $V/\ell$. The metals then take all the voltage, and a still higher permittivity gains nothing.

Breakdown occurs at $F=F_b$. The charge and voltage there are

$$4\pi\sigma_{\max}=\kappa F_b,\qquad V_b=F_bt+\kappa F_b\ell=F_b(t+\kappa\ell).$$

If $F_b$ does not itself vary with thickness, a thicker oxide needs more voltage to reach its ceiling, but the ceiling stays put.

## Two conditions for a benefit

Suppose the supply offers any voltage up to $V_0$, and each device stops at its own breakdown if that comes first. Since the charge rises with voltage, the largest charge is

$$4\pi\sigma=\min\left[\frac{V_0}{t/\kappa+\ell},\;\kappa F_b\right].$$

The smaller of two numbers exceeds a given value when both numbers do. Oxide 2 therefore gives a larger effect than oxide 1 if and only if

$$\frac{V_0}{t_2/\kappa_2+\ell}>4\pi\sigma_1\quad\text{and}\quad \kappa_2F_2>4\pi\sigma_1 ,$$

where $F_i$ is the breakdown field of oxide $i$.

If both devices are limited by the supply, the first condition reads $t_2/\kappa_2+\ell<t_1/\kappa_1+\ell$. The screening length cancels, and the benefit ends at

$$\frac{t_2}{t_1}=\frac{\kappa_2}{\kappa_1}.$$

The screening length still reduces the size of any gain, because it adds the same amount to both sides.

If both are limited by breakdown, the benefit ends at

$$\frac{F_2}{F_1}=\frac{\kappa_1}{\kappa_2}.$$

For a family of oxides with $F_b\propto\kappa^{-p}$, the ceiling varies as $\kappa^{1-p}$. It rises with permittivity for $p<1$ and falls for $p>1$.

There are two mixed cases. In the first, oxide 1 is at its ceiling, $4\pi\sigma_1=\kappa_1F_1$, while oxide 2 is still limited by the supply. The first condition then gives

$$t_2<\kappa_2\left(\frac{V_0}{\kappa_1F_1}-\ell\right).$$

A larger supply allows a thicker high-permittivity film.

In the second, oxide 2 is at its ceiling while oxide 1 is still limited by the supply. The second condition then gives

$$V_0<\kappa_2F_2\left(\frac{t_1}{\kappa_1}+\ell\right).$$

Here a larger supply helps only oxide 1. It eventually removes the benefit if the ceiling of oxide 1 is at least as high as that of oxide 2, $\kappa_1F_1\ge\kappa_2F_2$. Otherwise the benefit remains at any supply.

## Three oxides with rough parameters

The following values are rough, and are meant for thin films. The total screening length is 0.10 nm.

| Oxide | $\kappa$ | $t$ (nm) | $F_b$ (MV/cm) | $t/\kappa$ (nm) |
|---|---|---|---|---|
| MgO | 10 | 1.5 | 10 | 0.150 |
| HfO2 | 20 | 2.5 | 4 | 0.125 |
| SrTiO3 | 100 | 20 | 2 | 0.200 |

The slope $\eta$ comes from an assumed coefficient for MgO of $\beta=100$ fJ/(V m), defined as $\Delta K_s$ divided by the nominal field $V/t$. In SI units $\Delta K_s=\eta\varepsilon_0V/(t/\kappa+\ell)$, so

$$\eta=\frac{\beta\,(t/\kappa+\ell)}{\varepsilon_0t}
=\frac{10^{-13}\times0.25}{8.85\times10^{-12}\times1.5}\ \text{V}
\simeq1.88\times10^{-3}\ \text{V},$$

or 1.88 meV per electron. This is the same order as in the d-band layer. I use the magnitude of the slope from here on.

At 1 V, MgO carries

$$\sigma=\frac{\varepsilon_0\times1\ \text{V}}{0.25\ \text{nm}}=3.54\ \mu\text{C/cm}^2,$$

which gives $\Delta K_s=0.067$ mJ/m². For HfO2 the denominator is 0.225 nm, and the charge is higher by the factor $0.25/0.225=1.11$. With perfect screening the factor would have been 1.20. For SrTiO3 the denominator is 0.30 nm and the factor is 0.83: at this voltage the highest permittivity gives the smallest effect. The break-even thicknesses are $1.5\times20/10=3.0$ nm for HfO2 and $1.5\times100/10=15$ nm for SrTiO3. The SrTiO3 film is too thick.

At breakdown the order is different:

| Oxide | $V_b$ (V) | $\sigma_{\max}$ (μC/cm²) | $\Delta K_s$ (mJ/m²) |
|---|---|---|---|
| MgO | 2.5 | 8.85 | 0.167 |
| HfO2 | 1.8 | 7.08 | 0.133 |
| SrTiO3 | 6.0 | 17.7 | 0.333 |

HfO2 would need a breakdown field of 5 MV/cm to equal MgO's ceiling, and it has 4. SrTiO3 would need 1 MV/cm and has 2. Measured against MgO, the effective exponents $p=\ln(F_1/F_2)/\ln(\kappa_2/\kappa_1)$ are 1.32 and 0.70, on opposite sides of one.

The supply voltage decides which limit counts. HfO2 stops gaining at 1.8 V. MgO reaches the same charge when its voltage equals $\kappa_2F_2(t_1/\kappa_1+\ell)$, which is 80 MV/cm times 0.25 nm, or 2.0 V. Above that supply, MgO is the better of the two. SrTiO3 matches MgO's ceiling at 100 MV/cm times 0.30 nm, or 3.0 V, and carries more screening charge above it. Leakage, discussed below, limits how far this advantage can be used.

The coefficient $\beta$ hides this. Dividing $\Delta K_s$ by $V/t$ gives, in atomic units,

$$\beta=\frac{\eta}{4\pi}\,\frac{t}{t/\kappa+\ell}=\frac{\eta}{4\pi}\,\frac{\kappa t}{t+\kappa\ell}.$$

For SrTiO3 it is about 1110 fJ/(V m), eleven times the MgO value, although $\Delta K_s$ at 1 V is 17% smaller. The nominal field is only 0.5 MV/cm in the thick film, so dividing by it makes the coefficient large. When thicknesses differ, $\Delta K_s$ at the available voltage is the quantity to compare.

## Keeping MgO at the interface

In CoFeB/MgO junctions the MgO interface supports both the perpendicular anisotropy and the magnetoresistance used for reading. Replacing it breaks the assumption of a common $\eta$, so a practical design may keep a thin MgO layer and put the new oxide behind it.

With no free charge between the layers, all share one displacement: $\kappa_iF_i=4\pi\sigma$, where $F_i$ now denotes the actual field in layer $i$. Adding the voltage drops gives

$$4\pi\sigma=\frac{V}{\sum_i t_i/\kappa_i+\ell},\qquad
4\pi\sigma_{\max}=\min_i\left(\kappa_iF_{b,i}\right),$$

if the first layer to reach its breakdown field $F_{b,i}$ sets the limit. The film behind MgO cannot raise the MgO ceiling. With 0.8 nm of MgO and 20 nm of SrTiO3, the maximum charge is 8.85 μC/cm², not 17.7. At 1 V the charge is 2.33 μC/cm², about 34% below that of the plain 1.5 nm MgO barrier.

A gain at fixed voltage remains possible if the added film contributes less to $\sum_i t_i/\kappa_i$ than the MgO it replaces. Here 0.7 nm of MgO was removed, so the SrTiO3 would have to be thinner than $100\times0.7/10=7$ nm and still have a permittivity of 100. Thin SrTiO3 films often have a lower one, which tightens the limit. A thinner MgO layer may withstand a higher field than the value assumed here, and its ceiling would rise in proportion.

## How far real devices move these numbers

The parameters describe the regime of CoFeB/MgO junctions, but permittivity and breakdown field depend on film quality, thickness and pulse length. Operation also needs a margin below breakdown. If every oxide is used at the same fraction of $F_b$, the ratios of the ceilings do not change. The interface is the most serious assumption: a different $\eta$ multiplies $\Delta K_s$ directly, and an oxide that gains 11% in charge loses its advantage if $\eta$ falls by 10%.

SrTiO3 is not a linear dielectric. With a rough cubic stiffening of its polarization, the charge at breakdown falls from 17.7 to 15.3 μC/cm², and its advantage over MgO from 2.0 to 1.7. If its permittivity followed a Curie–Weiss law with a Curie temperature of 35 K, warming from 300 to 358 K would lower $\kappa$ from 100 to 82 and the charge at 1 V from 2.95 to 2.58 μC/cm². Electrostriction at breakdown could add about 0.011 mJ/m² for a 1 nm magnet, if the strain passed fully into it and the magnetoelastic coupling were $10^7$ J/m³. That is about 3% of the linear estimate of $\Delta K_s$.

At 1 V, leakage matters more for the thin barriers. For a rough effective barrier of 1.5 eV and a mass of 0.4 electron masses, MgO at 1 V passes about 25 μC/cm² in 1 ns, seven times its screening charge. The supply must deliver that charge too, so the energy cost is not that of an ideal capacitor. The corresponding estimate for HfO2, with the same barrier and a mass of 0.2, is 2.4 μC/cm². Direct tunnelling through 20 nm of SrTiO3 is negligible in this estimate, so such a film could not also serve as the tunnel barrier for reading. Defect currents are left out. So is the lowering of the barrier by the voltage drop in the emitting metal, which raises the MgO and HfO2 currents by a factor of two to three at 1 V. The tunnelling estimates are good to about an order of magnitude at best.

Tunnelling also grows steeply with voltage. With the barrier lowering included, MgO would pass several hundred μC/cm² in 1 ns at 2.0 V and more than a thousand at 2.5 V (about 4500 in this estimate, and about 1500 if parallel momentum is conserved and the wave function is matched at the interfaces). The thick SrTiO3 film is not safe at its ceiling either. At 6 V the emitting metal, with half the total screening length, takes a voltage drop of 1.0 V. That exceeds the rough barrier of 0.8 eV assumed for SrTiO3, so electrons could enter the oxide without tunnelling. The barrier already vanishes at 4.8 V. With a mass of one electron mass, the leakage in 1 ns rises from about 0.2 μC/cm² at 3.0 V to about 25 μC/cm² at 3.5 V, above the screening charge of 10 μC/cm² there. The low-leakage range above the 3.0 V crossover is therefore narrow. The breakdown ceilings are therefore upper limits on the screening charge, not practical operating points.

A work-function difference shifts the flat-band voltage. An offset of 0.5 V adds 2 MV/cm to the MgO field for one polarity, half the field produced by the 1 V supply. It leaves the change of charge per volt unaltered in the linear model, but reduces the margin to breakdown.

Nonlinear screening at the MgO breakdown voltage leaves the charge unchanged to four decimals in a model with two identical free-electron metals. This is partly a cancellation. If the voltage drop in the magnet is $4\pi\lambda\sigma+b\sigma^2+c\sigma^3$, the gate carries the opposite charge and its drop is $4\pi\lambda\sigma-b\sigma^2+c\sigma^3$. The quadratic terms cancel in the sum. For unequal metals the cancellation is incomplete, but the effect stays small: screening lengths of 0.06 and 0.04 nm change the charge by about 0.2%.

The numerical output below gives the remaining intermediate values.

## Computed results

```
supply 1.0 V; total screening length 0.10 nm; metal Fermi energy 10.5 eV
input MgO coefficient 100 fJ/(V m); slope eta 1.88 meV per electron
MgO: kappa 10, t 1.5 nm, breakdown 10 MV/cm, t/kappa 0.150 nm
  at supply: field 4.00 MV/cm, charge 3.54 uC/cm2, dK 0.0667 mJ/m2
  coefficient per V/t 100 fJ/(V m); charge relative to MgO 1.000
  at breakdown: 2.50 V, charge 8.85 uC/cm2, dK 0.1667 mJ/m2
HfO2: kappa 20, t 2.5 nm, breakdown 4 MV/cm, t/kappa 0.125 nm
  at supply: field 2.22 MV/cm, charge 3.94 uC/cm2, dK 0.0741 mJ/m2
  coefficient per V/t 185 fJ/(V m); charge relative to MgO 1.111
  at breakdown: 1.80 V, charge 7.08 uC/cm2, dK 0.1333 mJ/m2
SrTiO3: kappa 100, t 20.0 nm, breakdown 2 MV/cm, t/kappa 0.200 nm
  at supply: field 0.33 MV/cm, charge 2.95 uC/cm2, dK 0.0556 mJ/m2
  coefficient per V/t 1111 fJ/(V m); charge relative to MgO 0.833
  at breakdown: 6.00 V, charge 17.71 uC/cm2, dK 0.3333 mJ/m2
HfO2 break-even with MgO: thickness at 1 V 3.0 nm; breakdown field 5.00 MV/cm
  field needed to match MgO at 1 V 2.00 MV/cm; exponent p 1.32
  charge ratio to MgO at 1 V with zero screening length 1.200
SrTiO3 break-even with MgO: thickness at 1 V 15.0 nm; breakdown field 1.00 MV/cm
  field needed to match MgO at 1 V 0.40 MV/cm; exponent p 0.70
  charge ratio to MgO at 1 V with zero screening length 0.750
MgO overtakes HfO2 above 2.00 V; SrTiO3 overtakes MgO above 3.00 V
0.8 nm MgO + 20 nm SrTiO3: charge at 1 V 2.33 uC/cm2, maximum 8.85 uC/cm2
d-band model: hopping -0.6, 0.3, -0.05 eV; exchange 2.0 eV; spin-orbit 0.06 eV; kT 0.05 eV
added electrons per atom at MgO breakdown 0.0455
  filling 6: mu_x-mu_z 0.937 meV; K change 0.0401 meV/atom, linear 0.0427 meV/atom
  filling 7: mu_x-mu_z -3.603 meV; K change -0.1649 meV/atom, linear -0.1640 meV/atom
  filling 8: mu_x-mu_z 3.233 meV; K change 0.1346 meV/atom, linear 0.1472 meV/atom
fixed-voltage test, filling 7: K at fixed V -0.79916 meV, at fixed charge -0.79902 meV
nonlinear/linear screening charge at MgO breakdown voltage 1.0000
SrTiO3 saturation at breakdown: charge 15.29 uC/cm2 at 5.73 V, ratio to MgO maximum 1.727
SrTiO3 at 358 K: kappa 82.0, charge at 1 V 2.58 uC/cm2
MgO tunnelling at 1 V: barrier 1.5 eV, mass 0.4 m_e, J 2.50e+04 A/cm2, 1 ns charge 2.50e+01 uC/cm2
HfO2 tunnelling at 1 V: barrier 1.5 eV, mass 0.2 m_e, J 2.39e+03 A/cm2, 1 ns charge 2.39e+00 uC/cm2
SrTiO3 tunnelling at 1 V: barrier 0.8 eV, mass 1.0 m_e, J 2.80e-54 A/cm2, 1 ns charge 2.80e-57 uC/cm2
SrTiO3 thermionic current at 358 K 8.42e-05 A/cm2
work-function offset 0.5 V adds field in MgO 2.00 MV/cm
SrTiO3 electrostrictive strain at breakdown 1.14e-03; anisotropy bound 0.0114 mJ/m2
```
